**The line under comment.** A nanocrystal of size $L$ has an optical branch $\omega(\mathbf q)=\omega_0+bq^2$. Its first-order Raman line is

$$I(\omega)\propto\int d^3q\,\frac{e^{-q^2L^2/4}}{[\omega-\omega(\mathbf q)]^2+(\Gamma/2)^2}.$$

Its centroid is shifted by $6b/L^2$, and its peak by $2b/L^2$ when $\Gamma\to0$. Upward dispersion, $b>0$, gives a blue shift and a high-frequency tail. A downward branch has $b=-B<0$: the frequency axis is mirrored about $\omega_0$, and the shifts become $-6B/L^2$ and $-2B/L^2$.

**Comment 1. What is assumed.** The mode is described by a real scalar field $Q(\mathbf r)$ with bulk dynamics. The grain enters through an envelope $W$, so that light couples to

$$X=\int d^3r\,W(\mathbf r)\,Q(\mathbf r),\qquad W(\mathbf r)=e^{-2r^2/L^2}.$$

Here $L$ is the diameter at which $W^2$ has fallen to $1/e$ of its central value. The wave vector transferred by the light is set to zero. Each bulk mode has a Lorentzian spectrum centred at $\omega(\mathbf q)$, with full width $\Gamma$ and a strength that includes the thermal factor. Width and strength are taken as independent of $\mathbf q$. The integral runs over all $\mathbf q$.

For an $E_g$ pair, the two partners are taken as uncorrelated and as having the same isotropic $b$. Any linear combination of them then has the same line shape, and one scalar field suffices.

**Comment 2. Why intensities are added, not amplitudes.** In a large volume $V$, write $Q(\mathbf r)=V^{-1/2}\sum_{\mathbf q}Q_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$. Then

$$X=V^{-1/2}\sum_{\mathbf q}C(\mathbf q)Q_{\mathbf q},\qquad C(\mathbf q)=\int d^3r\,W(\mathbf r)e^{i\mathbf q\cdot\mathbf r}.$$

The Raman spectrum is the Fourier transform of $\langle X(t)X(0)\rangle$. Translational invariance of the bulk dynamics makes $\langle Q_{\mathbf q}(t)Q_{\mathbf q'}(0)\rangle$ vanish unless $\mathbf q'=-\mathbf q$. Since $W$ is real, $C(-\mathbf q)=C(\mathbf q)^*$, and so

$$\langle X(t)X(0)\rangle=\frac1V\sum_{\mathbf q}|C(\mathbf q)|^2\langle Q_{\mathbf q}(t)Q_{-\mathbf q}(0)\rangle.$$

The cross terms have gone. Each mode contributes its own Lorentzian with weight $|C(\mathbf q)|^2$, and the sum becomes an integral as $V\to\infty$.

**Comment 3. Where the 4 in the exponent comes from.** The Gaussian factorises, and along one axis

$$\int_{-\infty}^{\infty}dx\,e^{-2x^2/L^2}e^{iqx}=L\sqrt{\pi/2}\;e^{-q^2L^2/8}.$$

The amplitude therefore carries $1/8$ in its exponent. Squaring it gives $|C|^2\propto e^{-q^2L^2/4}$, the weight in the line shape.

**Comment 4. One integral instead of three.** Let $d$ be the number of confined directions: 3 for a grain, 2 for a wire, 1 for a film. In a wire or film, $W$ is uniform along the extended directions, which sets those components of $\mathbf q$ to zero and leaves $d^dq$. In the confined directions the same Gaussian is used.

Put $t=q^2L^2/4$. Since $q^{d-1}dq\propto t^{d/2-1}dt$, the normalised weight is

$$p(t)=\frac{t^{k-1}e^{-t}}{\Gamma_{\rm E}(k)},\qquad k=\frac d2,\quad t>0,$$

where $\Gamma_{\rm E}$ is Euler's gamma function. For $b>0$, define the scaled frequency and half-width

$$v=\frac{(\omega-\omega_0)L^2}{4b},\qquad g=\frac{\Gamma L^2}{8b}.$$

The line shape becomes

$$I(\omega)\propto J(v)=\int_0^\infty dt\,\frac{p(t)}{(v-t)^2+g^2}.$$

For given $d$, its form depends on $L$, $b$ and $\Gamma$ through the single number $g$.

**Comment 5. A Lorentzian has no ordinary first moment.** At large $|\omega|$ the integrand $\omega I(\omega)$ falls as $1/\omega$, so the centroid needs a definition. Take a window of half-width $\Lambda$ centred at $\omega_0$, and let $\Lambda\to\infty$. With $u=\omega-\omega_0$, $\gamma=\Gamma/2$ and $s=bq^2$, one normalised Lorentzian gives

$$\int_{-\Lambda}^{\Lambda}\frac{\gamma}{\pi}\frac{u\,du}{(u-s)^2+\gamma^2}
=\frac s\pi\left[\arctan\frac{\Lambda-s}\gamma+\arctan\frac{\Lambda+s}\gamma\right]
+\frac{\gamma}{2\pi}\ln\frac{(\Lambda-s)^2+\gamma^2}{(\Lambda+s)^2+\gamma^2}.$$

As $\Lambda\to\infty$, the bracket tends to $\pi$ and the logarithm to zero, which leaves $s$.

This limit may be taken under the $q$ integral. The logarithm is largest in modulus at $\Lambda=\sqrt{s^2+\gamma^2}$, where its modulus is $2\,\mathrm{arsinh}(|s|/\gamma)\le2|s|/\gamma$. The whole expression is thus bounded by $|s|(1+1/\pi)$, which is integrable against the Gaussian. Dominated convergence applies. The area inside the window tends to 1, so the centroid is the weighted mean of $bq^2$, whatever the value of $\Gamma$.

**Comment 6. The centroid.** Since $\Gamma_{\rm E}(k+1)=k\,\Gamma_{\rm E}(k)$, the mean of $t$ is $k$. Hence

$$\bar\omega-\omega_0=\frac{4b}{L^2}\,k=\frac{2d\,b}{L^2}.$$

This is $6b/L^2$ for a grain, $4b/L^2$ for a wire and $2b/L^2$ for a film. Each confined direction contributes $\langle q_i^2\rangle=2/L^2$.

**Comment 7. The peak of a narrow line.** As $g\to0$, the function $(g/\pi)J(v)$ tends to $p(v)$, with $p=0$ for $v<0$. For a grain, $p\propto\sqrt t\,e^{-t}$ is continuous on the whole axis and vanishes at infinity, so the convergence is uniform and the position of the maximum converges too. From

$$\frac{d\ln p}{dt}=\frac1{2t}-1=0$$

follows $t=1/2$, and therefore

$$\omega_{\rm peak}-\omega_0\to\frac{4b}{L^2}\cdot\frac12=\frac{2b}{L^2}.$$

The factor $\sqrt t$ comes from the volume element $d^3q$: the weight per unit volume is largest at $q=0$, but the volume available there vanishes.

For wires and films, $p$ decreases for all $t>0$. Outside any fixed interval around $v=0$ the convergence is still uniform, so the peak tends to $\omega_0$ itself. The centroid remains shifted.

**Comment 8. The peak of a broad line.** Let angle brackets denote the mean over $p(t)$, and put $y=v-t$. Then

$$g^2J=1-\frac{h(v)}{g^2},\qquad h(v)=\left\langle\frac{y^2}{1+y^2/g^2}\right\rangle.$$

The maximum of $J$ is the minimum of $h$. That minimum is no larger than $h(k)$, which is at most the variance $k$ of $t$. If the peak position $v$ ran off to infinity as $g$ grew, $h(v)$ would grow without bound, so $v$ stays bounded. The condition $J'(v)=0$ reads

$$\left\langle\frac{y}{(1+y^2/g^2)^2}\right\rangle=0.$$

For $x\ge0$, $(1+x)^{-2}$ differs from $1-2x$ by at most $3x^2$. As all moments of $t$ are finite,

$$v-k=\frac{2\langle y^3\rangle}{g^2}+O(g^{-4}).$$

To leading order $v=k$. The third central moment of $t$ is $2k$, so $\langle y^3\rangle=-2k+O(g^{-2})$ and

$$v_{\rm peak}=k-\frac{4k}{g^2}+O(g^{-4}).$$

For a grain this is $3/2-6/g^2$. The peak shift thus tends to $2b/L^2$ for a narrow line and to the centroid value $6b/L^2$ for a broad one. Reading a given peak shift with the wrong one of these two limits changes the inferred $L$ by a factor $\sqrt3$.

**Comment 9. The sign of the shift and the side of the tail.** For $b>0$,

$$J'(v)=2\int_0^\infty dt\,\frac{p(t)\,(t-v)}{[(v-t)^2+g^2]^2}.$$

This is positive for all $v\le0$, so the peak lies above $\omega_0$ for every $\Gamma>0$.

At equal distances from $\omega_0$ the upper side is stronger: for $v,t>0$ one has $(v-t)^2<(v+t)^2$, and hence $J(v)>J(-v)$. In the narrow limit the grain line is

$$I\propto\sqrt{\omega-\omega_0}\;\exp\left[-\frac{(\omega-\omega_0)L^2}{4b}\right]$$

above $\omega_0$ and zero below it. The exponential is the high-frequency tail.

**Comment 10. Numbers for a model $E_g$ branch on the anatase lattice.** Frequencies are now wavenumbers, and $b$ is in cm$^{-1}$ nm$^2$. The compiled lattice constants are $a$ = 3.7845 Å and $c$ = 9.5143 Å (Horn 1972).

The lattice is body-centred tetragonal, with reciprocal vectors $2\pi(h/a,k'/a,l/c)$ and $h+k'+l$ even. For these constants the shortest is $(0,0,2)$, of length $4\pi/c$. The largest sphere inside the Brillouin zone therefore has radius $q_Z=2\pi/c$ = 6.60 nm$^{-1}$.

The branch is an assumed parabola that rises by $\Delta$ = 100 cm$^{-1}$ from the zone centre to $q_Z$. Then

$$b=\frac{\Delta}{q_Z^2}=\frac{\Delta c^2}{4\pi^2},$$

which is 2.29 cm$^{-1}$ nm$^2$. The grain size is $L$ = 4 nm, and the linewidth is an assumed $\Gamma$ = 5 cm$^{-1}$. Wave vectors beyond $q_Z$ supply less than $10^{-12}$ of the centroid shift, so extending the integral over all $\mathbf q$ does not affect the digits below.

The scaled half-width is $g$ = 4.36. Solving $J'(v)=0$ numerically gives $v_{\rm peak}$ = 1.34. The shifts from $\omega_0$ are:

| Quantity | Blue shift (cm$^{-1}$) |
|---|---|
| Peak for $\Gamma\to0$, $2b/L^2$ | 0.287 |
| Peak at the assumed $\Gamma$, $4bv_{\rm peak}/L^2$ | 0.770 |
| Centroid, $6b/L^2$ | 0.860 |

At a distance $\Gamma$ above the peak, the intensity is 1.07 times that at the same distance below it. The model line is blue-shifted and stronger on its high-frequency side, and its peak lies between the two limits.